# Scaling transformation and the solvable class of wall motions

## Conventions

A nonrelativistic particle of mass $m$ moves in one dimension and obeys

$$i\hbar\,\partial_t\psi=\left[-\frac{\hbar^2}{2m}\,\partial_x^2+\frac{1}{L^2}\,V\!\left(\frac{x}{L}\right)\right]\psi .\tag{1}$$

The scale $L(t)$ is a positive length, three times continuously differentiable on a time interval that contains $t=0$. We write $L_0=L(0)$, and dots denote derivatives with respect to $t$. The shape function $V$ is real, has no time dependence apart from that of its argument, and has the dimension of energy times length squared. A *box* means $V=0$ for $0<x<L$ with $\psi=0$ at $x=0$ and $x=L$, so one wall is fixed and the other moves.

The scaled coordinate, momentum and time are

$$y=\frac{x}{L(t)},\qquad p_y=-i\hbar\,\partial_y,\qquad \tau(t)=\int_0^t\frac{dt'}{L(t')^2}.$$

Here $y$ is dimensionless and $\tau$ has the dimension of time over length squared. Since $d\tau/dt>0$, each value of $\tau$ belongs to a single value of $t$.

## Problem 1. Bring the walls to rest

Put $\psi(x,t)=L^{-1/2}\chi(y,\tau)$. Show that $\chi$ has the same norm as $\psi$, and find its equation of motion.

**Solution.** At fixed time $dx=L\,dy$, so $|\psi|^2dx=|\chi|^2dy$ and the norms agree. At fixed $x$ we have $\partial_t y=-y\dot L/L$. The chain rule, applied to the prefactor and to both arguments of $\chi$, gives

$$\partial_t\psi=L^{-5/2}\left[\partial_\tau\chi-L\dot L\left(y\,\partial_y+\tfrac12\right)\chi\right],\qquad \partial_x^2\psi=L^{-5/2}\,\partial_y^2\chi .$$

The potential term of (1) is $L^{-5/2}V(y)\chi$. It carries the same power of $L$ as the kinetic term, so this power can be divided out. With $\tfrac12(yp_y+p_yy)=-i\hbar(y\,\partial_y+\tfrac12)$ the result is

$$i\hbar\,\partial_\tau\chi=\left[\frac{p_y^2}{2m}+V(y)-\frac{L\dot L}{2}\,(yp_y+p_yy)\right]\chi .\tag{2}$$

The potential is now fixed, and the walls of a box stand at $y=0$ and $y=1$. The motion of the scale is contained in the last term, which couples position and momentum.

## Problem 2. Remove the mixed term

Find a phase factor, quadratic in $y$, that removes the last term of (2). Give the new Hamiltonian, and express the laboratory energy through the new wave function.

**Solution.** Define $\mu=mL\dot L$. Because

$$(p_y-\mu y)^2=p_y^2-\mu\,(yp_y+p_yy)+\mu^2y^2,$$

the operator in (2) equals

$$\frac{(p_y-\mu y)^2}{2m}+V(y)-\frac{\mu^2y^2}{2m}.$$

Set $\chi=e^{i\mu y^2/2\hbar}\phi$. Differentiating the phase factor with respect to $y$ and to $\tau$ gives

$$(p_y-\mu y)\,\chi=e^{i\mu y^2/2\hbar}\,p_y\phi,\qquad i\hbar\,\partial_\tau\chi=e^{i\mu y^2/2\hbar}\left(i\hbar\,\partial_\tau-\frac{y^2}{2}\frac{d\mu}{d\tau}\right)\phi .$$

The mixed term is gone, and the terms in $y^2$ add up to $\tfrac12y^2\,(d\mu/d\tau-\mu^2/m)$. From $d/d\tau=L^2\,d/dt$ we get

$$\frac{d\mu}{d\tau}=mL^2\left(\dot L^2+L\ddot L\right)=\frac{\mu^2}{m}+mL^3\ddot L ,$$

so the parts containing $\dot L^2$ cancel. In terms of $x$ the phase is $\mu y^2/2\hbar=m\dot Lx^2/2\hbar L$. The complete transformation is therefore

$$\psi(x,t)=\frac{1}{\sqrt L}\,\exp\!\left(\frac{im\dot L\,x^2}{2\hbar L}\right)\phi(y,\tau),\tag{3}$$

and it turns (1) into

$$i\hbar\,\partial_\tau\phi=H\phi,\qquad H=\frac{p_y^2}{2m}+V(y)+\frac12\,mL^3\ddot L\,y^2 .\tag{4}$$

The phase factor has modulus one, so it changes neither the norm nor the zeros at the walls. The added potential is confining for $\ddot L>0$ and an inverted parabola for $\ddot L<0$.

Under (3) the laboratory momentum $-i\hbar\,\partial_x$ acts on $\phi$ as $(p_y+\mu y)/L$. The mean laboratory energy of a normalized state is thus

$$E(t)=\frac{1}{L^2}\left\langle\phi\left|\frac{(p_y+\mu y)^2}{2m}+V(y)\right|\phi\right\rangle .\tag{5}$$

If $\phi$ is real up to a phase independent of $y$, the probability current of (3) is $|\psi|^2\,\dot Lx/L$. The quadratic phase then describes a flow whose velocity grows linearly from zero at $x=0$ to $\dot L$ at $x=L$.

## Problem 3. Find the solvable class

Call $H$ *stationary* if it does not depend on $\tau$. Determine all functions $L(t)$ for which this is so, and find the coefficient of $y^2$ for them. Which power laws belong to the class?

**Solution.** The time dependence of (4) sits in the single quantity

$$\Lambda=L^3\ddot L ,$$

so $H$ is stationary if and only if $\dot\Lambda=0$. Put $Q=L^2$. Its derivatives are

$$\dot Q=2L\dot L,\qquad \ddot Q=2\dot L^2+2L\ddot L,\qquad \frac{d^3Q}{dt^3}=6\dot L\ddot L+2L\,\frac{d^3L}{dt^3}.$$

Comparison with $\dot\Lambda=3L^2\dot L\ddot L+L^3\,d^3L/dt^3$ shows that

$$\frac{d^3Q}{dt^3}=\frac{2}{L^2}\,\dot\Lambda .$$

Since $L>0$, one side vanishes if and only if the other does. A function whose third derivative vanishes on an interval is a polynomial of degree at most two. Hence **$H$ is stationary if and only if**

$$L^2=at^2+bt+c\tag{6}$$

with real constants $a$, $b$ and $c=L_0^2$, on an interval where the right side is positive.

The expressions for $\dot Q$ and $\ddot Q$ also give $\Lambda=\tfrac12Q\ddot Q-\tfrac14\dot Q^2$. Inserting (6),

$$\Lambda=a\,(at^2+bt+c)-\tfrac14\,(2at+b)^2=ac-\frac{b^2}{4}.\tag{7}$$

The three constants are fixed by the initial size, the initial velocity and $\Lambda$, through $c=L_0^2$, $b=2L_0\dot L(0)$ and $a=\dot L(0)^2+\Lambda/L_0^2$. The case $\Lambda=0$ means $\ddot L=0$, which is motion at constant velocity.

For a power law $L\propto(t+t_0)^q$ with $t_0>0$,

$$\Lambda\propto q(q-1)\,(t+t_0)^{4q-2}.$$

This is constant for $q=0$, $q=1$ and $q=1/2$, and for no other exponent. The power laws in the class are thus rest, uniform motion and square-root expansion.

## Problem 4. Solve the initial-value problem

For a motion of the form (6), evaluate $\tau(t)$. Then write down $\psi(x,t)$ for a given $\psi(x,0)$, on the premise that $H$ has a complete orthonormal set of eigenfunctions $\phi_n(y)$ with eigenvalues $W_n$.

**Solution.** By (7), the quadratic can be written as

$$L^2=\frac{(c+bt/2)^2+\Lambda t^2}{c}.$$

Substitute $r=t/(c+bt/2)$, for which $dr/dt=c/(c+bt/2)^2$. Then $d\tau=dr/(1+\Lambda r^2)$, and integration from $r=0$ gives

$$\tau=\begin{cases}\Lambda^{-1/2}\arctan\left(\sqrt{\Lambda}\,r\right), & \Lambda>0,\\ r, & \Lambda=0,\\ |\Lambda|^{-1/2}\operatorname{artanh}\left(\sqrt{|\Lambda|}\,r\right), & \Lambda<0.\end{cases}$$

For $\Lambda\le0$, positivity of $L^2$ keeps $c+bt/2$ away from zero and keeps the argument of the inverse hyperbolic tangent between $-1$ and $1$. For $\Lambda>0$ the denominator of $r$ can pass through zero, and the arctangent is then continued onto the next branch so that $\tau$ stays continuous.

With $H$ stationary, each $\phi_n\,e^{-iW_n\tau/\hbar}$ solves (4). Transforming back with (3) gives the *scaling modes*

$$\psi_n(x,t)=\frac{1}{\sqrt L}\,\exp\!\left(\frac{im\dot L\,x^2}{2\hbar L}-\frac{iW_n\tau}{\hbar}\right)\phi_n\!\left(\frac{x}{L}\right).\tag{8}$$

They are orthonormal and complete at each time because (3) is unitary. The solution is $\psi=\sum_nC_n\psi_n$ with the constant coefficients

$$C_n=\int\phi_n^*(y)\,e^{-i\mu(0)y^2/2\hbar}\,\sqrt{L_0}\;\psi(L_0y,0)\,dy .\tag{9}$$

The density of a single mode, $|\phi_n(x/L)|^2/L$, keeps its shape as it is stretched. No step of the derivation has required the motion to be slow.

## Problem 5. Find the modes of a box

Solve the eigenvalue problem of $H$ for a box whose wall follows (6), and give an interval that contains the $n$th eigenvalue.

**Solution.** Introduce the dimensionless quantities

$$\kappa=\frac{m^2\Lambda}{\hbar^2},\qquad \varepsilon=\frac{2mW}{\hbar^2}.$$

With primes for derivatives with respect to $y$, the eigenvalue equation is

$$-\phi''+\kappa y^2\phi=\varepsilon\phi,\qquad \phi(0)=\phi(1)=0 .\tag{10}$$

This is a regular Sturm–Liouville problem. Its eigenvalues $\varepsilon_1<\varepsilon_2<\dots$ are real and simple, and its eigenfunctions can be chosen real and form a complete set, as Problem 4 requires. For $\kappa=0$ they are $u_n=\sqrt2\sin n\pi y$, with $\varepsilon_n=n^2\pi^2$.

For $\kappa\ne0$, the substitution $z=\sqrt2\,|\kappa|^{1/4}y$ gives Weber's equation,

$$\frac{d^2\phi}{dz^2}+\left(\frac{\varepsilon}{2\sqrt{|\kappa|}}\mp\frac{z^2}{4}\right)\phi=0,$$

with the upper sign for $\kappa>0$ and the lower sign for $\kappa<0$. Its solutions are the **parabolic cylinder functions**, and the wall at $y=0$ selects the odd one.

To treat both signs together, let $s^2=\kappa$, with $s=\sqrt\kappa$ for positive $\kappa$ and $s=i\sqrt{|\kappa|}$ for negative $\kappa$. Inserting $\phi=y\,e^{-sy^2/2}F(\xi)$ with $\xi=sy^2$ into (10) yields Kummer's equation,

$$\xi\,\frac{d^2F}{d\xi^2}+\left(\frac32-\xi\right)\frac{dF}{d\xi}-\left(\frac34-\frac{\varepsilon}{4s}\right)F=0 .$$

Its solution regular at $\xi=0$ is the confluent hypergeometric function $M={}_1F_1$, which equals one there. Therefore

$$\phi_n(y)=N_n\,y\,e^{-sy^2/2}\,M\!\left(\frac34-\frac{\varepsilon_n}{4s},\,\frac32,\,sy^2\right),\tag{11}$$

where $N_n>0$ normalizes the function on $0<y<1$. This function is real even for imaginary $s$, because it solves the real equation (10) with the real initial data $\phi(0)=0$ and $\phi'(0)=N_n$. The wall at $y=1$ gives the eigenvalue condition

$$M\!\left(\frac34-\frac{\varepsilon_n}{4s},\,\frac32,\,s\right)=0 .\tag{12}$$

Inside the box $0\le y^2\le1$, so by the min–max principle $\varepsilon_n$ lies between $n^2\pi^2$ and $n^2\pi^2+\kappa$. The smallest spacing of the values $n^2\pi^2$ is $3\pi^2$. For $|\kappa|<3\pi^2$ these intervals are therefore disjoint, and each contains one root of (12).

First-order perturbation theory in $\kappa$ adds $\kappa\int_0^1y^2u_n^2\,dy$ to the unperturbed eigenvalue:

$$\varepsilon_n=n^2\pi^2+\kappa\left(\frac13-\frac{1}{2n^2\pi^2}\right)+O(\kappa^2).\tag{13}$$

## Problem 6. Specialize to square-root expansion

Let the wall of the box follow $L^2=L_0^2+bt$ with $b>0$, so that $L=\sqrt{b\,(t+t_0)}$ with $t_0=L_0^2/b$. Find the scaling modes and their mean laboratory energies.

**Solution.** Here $a=0$, and (7) gives $\Lambda=-b^2/4$, so the added potential is an inverted parabola. In addition $L\dot L=b/2$ is constant, which makes $\mu$ constant. The dimensionless expansion rate

$$g=\frac{\mu}{\hbar}=\frac{mL\dot L}{\hbar}=\frac{mb}{2\hbar}$$

then fixes both the potential, through $\kappa=-g^2$ and $s=ig$, and the quadratic phase, which is $gy^2/2$ at all times.

The scaled time is $\tau=(2/b)\ln(L/L_0)$. The time-dependent phase in (8) becomes

$$\frac{W_n\tau}{\hbar}=\varepsilon_n\theta,\qquad \theta=\frac{\hbar\tau}{2m}=\frac{1}{2g}\ln\frac{L}{L_0}.\tag{14}$$

The factor $e^{igy^2/2}$ in (8) cancels the factor $e^{-igy^2/2}$ in (11), leaving

$$\psi_n(x,t)=\frac{N_n}{\sqrt L}\,e^{-i\varepsilon_n\theta}\,\frac{x}{L}\,M\!\left(\frac34+\frac{i\varepsilon_n}{4g},\,\frac32,\,\frac{igx^2}{L^2}\right).\tag{15}$$

For the energy, expand the square in (5). The mixed term has zero mean in a real eigenfunction, since

$$\int_0^1\phi_n\left(y\phi_n'+\tfrac12\phi_n\right)dy=\tfrac12\left[y\phi_n^2\right]_0^1=0 .$$

Multiplying (10) by $\phi_n$ and integrating gives $\langle p_y^2\rangle_n/\hbar^2=\varepsilon_n+g^2\langle y^2\rangle_n$, where $\langle\cdot\rangle_n$ is the mean in $\phi_n$. The term $\mu^2y^2$ in (5) supplies another $g^2\langle y^2\rangle_n$, so

$$E_n(t)=\frac{\hbar^2}{2mL^2}\left(\varepsilon_n+2g^2\langle y^2\rangle_n\right).\tag{16}$$

The bracket is constant. The mean energy of each mode falls as $1/L^2$, that is as $1/(t+t_0)$, at any expansion rate.

## Problem 7. Start and stop the wall

For $t<0$ the box is at rest with length $L_0$, and the particle is in its ground state. From $t=0$ the wall follows the square-root law, and at a later time it stops at length $L$. Find the probability $P$ that the particle is in the ground state of the final box, and a lower bound on $P$ that does not depend on $L$.

**Solution.** The velocity of the wall jumps at the start and at the stop. Equation (2) contains $\dot L$ but not $\ddot L$, so its coefficients stay finite at these jumps and $\chi$ is continuous in time. In the variable $y$, the initial and the final ground state are both $u_1=\sqrt2\sin\pi y$. Equation (9) gives

$$C_n=\int_0^1\phi_n(y)\,e^{-igy^2/2}\,u_1(y)\,dy,\qquad w_n=|C_n|^2,\tag{17}$$

and completeness gives $\sum_nw_n=1$ for the weights $w_n$.

During the expansion $\chi=e^{igy^2/2}\sum_nC_n\phi_n\,e^{-i\varepsilon_n\theta}$. Because $g$ has the same value at the stop as at the start, the overlap of $u_1$ with $e^{igy^2/2}\phi_n$ is $C_n^*$. The probability is therefore

$$P=|A|^2,\qquad A=\sum_{n=1}^\infty w_n\,e^{-i\varepsilon_n\theta}.\tag{18}$$

The triangle inequality gives $|A|\ge w_1-\sum_{n\ge2}w_n=2w_1-1$. Provided that $w_1\ge1/2$,

$$P\ge(2w_1-1)^2\tag{19}$$

for every final length.

For small $g$, perturbation theory in $\kappa=-g^2$ gives $\phi_1=u_1+g^2\eta+O(g^4)$, with $\eta$ real and orthogonal to $u_1$. The leading contribution of $\eta$ to $C_1$ is then imaginary and of order $g^3$, and it affects $w_1$ at order $g^4$. Expanding the exponential in (17) yields

$$1-w_1=\frac{g^2\sigma^2}{4}+O(g^4),\qquad \sigma^2=\frac{4}{45}-\frac{2}{3\pi^2}+\frac{5}{4\pi^4},$$

where $\sigma^2$ is the variance of $y^2$ in the state $u_1$. The bound (19) becomes $P\ge1-\sigma^2g^2+O(g^4)$. Thus $g\to0$ is the adiabatic limit, uniformly in the expansion ratio.

## Problem 8. An optical box for potassium atoms

Model an optical box by two hard walls. It holds noninteracting potassium atoms of mass 39 amu, whose transverse motion is taken to separate from the motion along $x$. The atoms start in the ground state of a box of length $L_0=$ 10 μm. The wall then follows the square-root law and reaches $L_1=$ 20 μm at time $T=$ 30 ms.

1. Find $b$, $\Lambda$ and $g$.
2. Find the first six eigenvalues and weights, and the mean energy of the lowest mode.
3. Find $P$ if the wall stops at $T$.
4. If the expansion continues instead, find when the two lowest modes first return to their initial relative phase, and find $P$ for a stop at that moment.

**Solution, part 1.** The two lengths fix $b=(L_1^2-L_0^2)/T=$ 10 μm²/ms. The wall speed $b/2L$ falls from 0.500 μm/ms at the start to 0.250 μm/ms at $T$. The constant of the motion (7) is $\Lambda=-b^2/4=$ −25 μm⁴/ms². The expansion rate is $g=mb/2\hbar=$ 3.07, so $\kappa=$ −9.43.

**Part 2.** Since $g^2<3\pi^2$, each interval from $n^2\pi^2-g^2$ to $n^2\pi^2$ contains one root of (12) with $s=ig$. Solving for these roots and integrating (17) numerically with the functions (11) gives the following table.

| $n$ | $n^2\pi^2$ | First order, from (13) | $\varepsilon_n$, from (12) | $w_n$ |
|---|---|---|---|---|
| 1 | 9.87 | 7.20 | 7.10 | 0.917 |
| 2 | 39.48 | 36.46 | 36.48 | 0.0778 |
| 3 | 88.83 | 85.74 | 85.75 | 0.00426 |
| 4 | 157.91 | 154.80 | 154.81 | 5.55 × 10⁻⁴ |
| 5 | 246.74 | 243.62 | 243.62 | 1.26 × 10⁻⁴ |
| 6 | 355.31 | 352.18 | 352.18 | 3.91 × 10⁻⁵ |

The lowest mode has $\langle y^2\rangle_1=$ 0.304. By (16), its mean energy is 1.30 times the ground-state energy $\pi^2\hbar^2/2mL^2$ of a resting box of the same length. Divided by Boltzmann's constant, this mean energy is 0.799 nK at the start and 0.200 nK at $T$.

**Part 3.** The modes beyond the sixth carry the weight $\delta=1-\sum_{n=1}^6w_n=$ 2.9 × 10⁻⁵. Dropping them changes $A$ by at most $\delta$. Both the full and the truncated sum have modulus at most one, so $P$ changes by at most $2\delta$.

At $T$, equation (14) gives $\theta=$ 0.113, and the two lowest modes have acquired the relative phase $(\varepsilon_2-\varepsilon_1)\theta=$ 3.32 rad. This is within a tenth of $\pi$ of the value $\pi$, so their contributions to (18) oppose each other. The sum over six modes gives $P=$ 0.700. Since $w_1>1/2$, the bound (19) applies, and no stopping time at this expansion rate gives a probability below 0.696.

**Part 4.** The relative phase first reaches $2\pi$ at $\theta=2\pi/(\varepsilon_2-\varepsilon_1)$. By (14), the corresponding length and time are

$$L_*=L_0\exp\!\left(\frac{4\pi g}{\varepsilon_2-\varepsilon_1}\right),\qquad t_*=\frac{L_*^2-L_0^2}{b}.$$

For the model box $L_*=$ 37.2 μm and $t_*=$ 128 ms. Stopping there gives $P=$ 0.988. The larger expansion thus leaves more atoms in the ground state than the stop at $T$, because the two modes of greatest weight now add in phase. Since $\theta$ is logarithmic in $L$, these two modes come back into phase each time the box grows by a further factor of 3.72.